# Can compression bring ferroelectricity back in a perovskite?: a numerical check

```python
"""
Result under test: the polar stiffness K of a cubic ABO3 crystal can change
sign twice on compression when electronic softening grows fast enough.
  r   B-O distance (angstrom), cell edge a = 2 r, volume V = a**3
  u   shift of the B ion against rigid A and O sublattices (angstrom)
  K   second derivative of energy per cell with respect to u (eV/angstrom^2)
  K = repulsion (6 bonds) + dipolar part (point ions) + electronic part
Electronic part: along each axis a chain of filled O s orbitals at -D and
empty B d orbitals at +D, with alternating hoppings t + t'u and t - t'u.
K < 0 means that the cubic phase is unstable to a polar distortion.
All material parameters are round model inputs, roughly in the BaTiO3 regime.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar
from scipy.special import ellipe, ellipk, erfc

COULOMB = const.e / (4 * np.pi * const.epsilon_0) * 1e10  # eV angstrom
R_REF = 2.0          # angstrom
HALF_GAP = 12.0      # eV
HOP_REF = 3.0        # eV at R_REF
POWER = 3.5          # hopping falls as r**(-POWER)
REP_REF = 1.28       # eV per bond at R_REF
RANGE = 0.28         # angstrom
CHARGE_B = 4.0       # units of e
BULK_MODULUS = 160.0  # GPa
REDUCED_MASS = 24.0  # atomic mass units, B against three O; too light for u, where A moves with O

# ---------- point ions: potential of A and O at the B site, cell edge 1 ------
OTHER_Q = np.array([2.0, -2.0, -2.0, -2.0])
OTHER_X = np.array([[.5, .5, .5], [.5, 0, 0], [0, .5, 0], [0, 0, .5]])
ETA = 2.0
_n = np.arange(-4, 5)
CELLS = np.array(np.meshgrid(_n, _n, _n)).reshape(3, -1).T.astype(float)
WAVES = 2 * np.pi * CELLS[np.any(CELLS != 0, axis=1)]
G2 = np.sum(WAVES**2, axis=1)
G_WEIGHT = 4 * np.pi * np.exp(-G2 / (4 * ETA**2)) / G2


def site_potential(x):
    total = 0.0
    for q, pos in zip(OTHER_Q, OTHER_X):
        d = np.asarray(x) - pos
        dist = np.linalg.norm(d + CELLS, axis=1)
        total += q * (np.sum(erfc(ETA * dist) / dist)
                      + np.sum(G_WEIGHT * np.cos(WAVES @ d)))
    return total


POT_CENTRE = site_potential(np.zeros(3))


def ion_energy(r, shift):
    a = 2 * r
    return (COULOMB * CHARGE_B / a
            * (site_potential(np.asarray(shift) / a) - POT_CENTRE))


def k_dipolar(r):
    return -4 * np.pi / 3 * COULOMB * CHARGE_B**2 / (2 * r)**3


# ---------- pair repulsion ---------------------------------------------------
def pair(r):
    return REP_REF * np.exp(-(r - R_REF) / RANGE)


BONDS = np.vstack([np.eye(3), -np.eye(3)])


def repulsion_energy(r, shift):
    lengths = np.linalg.norm(r * BONDS - np.asarray(shift), axis=1)
    return np.sum(pair(lengths)) - 6 * pair(r)


def k_repulsion(r):
    return 2 * pair(r) / RANGE**2 * (1 - 2 * RANGE / r)


# ---------- electrons --------------------------------------------------------
def hopping(r):
    t = HOP_REF * (R_REF / r)**POWER
    return t, -POWER * t / r


def chain_energy(t, slope, u):
    a2 = HALF_GAP**2 + 4 * t**2
    m = 4 * (t**2 - (slope * u)**2) / a2
    return -4 / np.pi * np.sqrt(a2) * ellipe(m)


def k_electronic(r):
    t, slope = hopping(r)
    a2 = HALF_GAP**2 + 4 * t**2
    m = 4 * t**2 / a2
    return (-16 * slope**2 / (np.pi * np.sqrt(a2))
            * (ellipk(m) - ellipe(m)) / m)


def ring_matrix(onsite, hop_up, hop_down, cells=60):
    size = 2 * cells
    h = np.diag(np.tile([-onsite, onsite], cells)).astype(float)
    for i in range(cells):
        o, b, nxt = 2 * i, 2 * i + 1, (2 * i + 2) % size
        h[o, b] = h[b, o] = hop_up
        h[b, nxt] = h[nxt, b] = hop_down
    return h


def ring_energy(r, u, cells=60):
    t, slope = hopping(r)
    levels = np.linalg.eigvalsh(
        ring_matrix(HALF_GAP, t + slope * u, t - slope * u, cells))
    return 2 * np.sum(levels[:cells]) / cells


def flow_charge(r, t, slope, u=1e-3, points=200):
    """Extra charge carried by the electrons, from the Wannier centre."""
    a = 2 * r
    k = 2 * np.pi / a * np.arange(points) / points
    off = ((t + slope * u) * np.exp(1j * k * (r + u))
           + (t - slope * u) * np.exp(-1j * k * (r - u)))
    h = np.zeros((points, 2, 2), complex)
    h[:, 0, 0], h[:, 1, 1] = -HALF_GAP, HALF_GAP
    h[:, 0, 1], h[:, 1, 0] = off, off.conj()
    low = np.linalg.eigh(h)[1][:, :, 0]
    last = np.exp(-2j * np.pi / a * np.array([0, r + u])) * low[0]
    following = np.vstack([low[1:], last])
    loop = np.prod(np.sum(low.conj() * following, axis=1))
    centre = -a / (2 * np.pi) * np.angle(loop)
    return -2 * centre / u


# ---------- total ------------------------------------------------------------
def k_total(r):
    return k_repulsion(r) + k_dipolar(r) + k_electronic(r)


def total_energy(r, shift):
    t, slope = hopping(r)
    electrons = sum(chain_energy(t, slope, s) - chain_energy(t, slope, 0.0)
                    for s in shift)
    return ion_energy(r, shift) + repulsion_energy(r, shift) + electrons


def zeros(func, low=1.4, high=2.1):
    grid = np.linspace(low, high, 142)
    val = [func(x) for x in grid]
    found = [brentq(func, grid[i], grid[i + 1]) for i in range(len(grid) - 1)
             if val[i] * val[i + 1] < 0]
    return found[::-1]


def pressure(r):
    x = (R_REF / r)**3
    return 1.5 * BULK_MODULUS * (x**(7 / 3) - x**(5 / 3))


def show(values):
    return ", ".join(f"{v:.3f}" for v in values) if values else "none"


AXIS = np.array([0.0, 0.0, 1.0])
DIAGONAL = np.ones(3) / np.sqrt(3)

# dipolar stiffness against the lattice sum, in two directions
for direction in (AXIS, DIAGONAL):
    h = 0.008
    lattice_k = 2 * ion_energy(2.0, h * direction) / h**2
    assert abs(lattice_k / k_dipolar(2.0) - 1) < 1e-3
ewald_k = 2 * ion_energy(2.0, 0.008 * AXIS) / 0.008**2

# chain energy and stiffness against diagonalization of a finite ring
for r in (2.0, 1.6):
    t, slope = hopping(r)
    assert abs(ring_energy(r, 0.1) - chain_energy(t, slope, 0.1)) < 1e-7
    h = 0.003
    ring_k = (ring_energy(r, h) + ring_energy(r, -h)
              - 2 * ring_energy(r, 0.0)) / h**2
    assert abs(ring_k / k_electronic(r) - 1) < 2e-3
    # mixing of filled with empty states gives the same stiffness
    n = 60
    levels, states = np.linalg.eigh(ring_matrix(HALF_GAP, t, t, n))
    change = ring_matrix(0.0, slope, -slope, n)
    mix = states[:, n:].T @ change @ states[:, :n]
    gaps = levels[n:, None] - levels[None, :n]
    mixing_k = -4 * np.sum(mix**2 / gaps) / n
    assert abs(mixing_k / k_electronic(r) - 1) < 1e-6

# weak-hopping limit of the charge flow, counted bond by bond
weak = 0.2
counted = weak**2 * (8 * POWER - 4) / (2 * HALF_GAP)**2
assert abs(flow_charge(2.0, weak, -POWER * weak / 2.0) / counted - 1) < 0.01

# summed stiffness against the full energy surface, in two directions
for r in (2.0, 1.8, 1.6):
    for direction in (AXIS, DIAGONAL):
        h = 0.004
        surface_k = (total_energy(r, h * direction)
                     + total_energy(r, -h * direction)) / h**2
        assert abs(surface_k - k_total(r)) < 0.02

# pressure against the volume derivative of the Birch energy
def birch_energy(v):
    return 9 / 8 * BULK_MODULUS * (v**(-2 / 3) - 1)**2


v_test = (1.7 / R_REF)**3
slope_p = -(birch_energy(v_test + 1e-5) - birch_energy(v_test - 1e-5)) / 2e-5
assert abs(slope_p / pressure(1.7) - 1) < 1e-6

# sign pattern and its cause
full = zeros(k_total)
assert len(full) == 2
assert k_total(2.0) < 0 < k_total(1.8) and k_total(1.6) < 0
refit = (k_total(2.0) - k_dipolar(2.0)) / k_repulsion(2.0)
no_electrons = zeros(lambda r: refit * k_repulsion(r) + k_dipolar(r))
frozen_electrons = zeros(
    lambda r: k_repulsion(r) + k_dipolar(r) + k_electronic(2.0))
frozen_dipoles = zeros(
    lambda r: k_repulsion(r) + k_dipolar(2.0) + k_electronic(r))
assert len(no_electrons) == 1 and len(frozen_electrons) == 1
assert len(frozen_dipoles) == 2 and frozen_dipoles[1] < full[1]

# middle range: the cubic phase is lowest along both directions
for direction in (AXIS, DIAGONAL):
    assert all(total_energy(1.8, s * direction) > 0
               for s in np.linspace(0.02, 0.4, 20))


def flow_at(r):
    return flow_charge(r, *hopping(r))


def dipolar_with_flow(r):
    return k_dipolar(r) * (1 + flow_at(r) / CHARGE_B)**2


refit_flow = ((k_total(2.0) - dipolar_with_flow(2.0) - k_electronic(2.0))
              / k_repulsion(2.0))
with_flow = zeros(lambda r: refit_flow * k_repulsion(r)
                  + dipolar_with_flow(r) + k_electronic(r))


def hop_curvature_term(r):
    t, _ = hopping(r)
    d = 1e-4
    rate = (chain_energy(t + d, 0, 0) - chain_energy(t - d, 0, 0)) / (2 * d)
    return rate * POWER * (POWER + 1) * t / r**2


print(f"inputs: D {HALF_GAP} eV, t(2 A) {HOP_REF} eV, power {POWER}")
print(f"inputs: repulsion {REP_REF} eV per bond, range {RANGE} A")
print(f"inputs: B charge {CHARGE_B} e, bulk modulus {BULK_MODULUS} GPa")
print(f"inputs: zero-pressure edge {2*R_REF} A, mass {REDUCED_MASS} u")
print(f"dipolar K at r=2 A: formula {k_dipolar(2.0):.3f}, "
      f"Ewald {ewald_k:.3f} eV/A^2")
print(f"electronic K at r=1.6 A: formula {k_electronic(1.6):.3f}, "
      f"state mixing {mixing_k:.3f} eV/A^2")
print("r(A)  P(GPa)  t(eV)  K_rep  K_dip  K_el  K (eV/A^2)")
for r in (2.0, 1.9, 1.8, 1.7, 1.6):
    print(f"{r:.2f} {pressure(r):7.1f} {hopping(r)[0]:6.3f} "
          f"{k_repulsion(r):7.2f} {k_dipolar(r):7.2f} "
          f"{k_electronic(r):7.2f} {k_total(r):7.2f}")
for name, r in zip(("K turns positive", "K turns negative again"), full):
    print(f"{name}: r {r:.3f} A, edge {2*r:.3f} A, "
          f"V/V0 {(r/R_REF)**3:.3f}, P {pressure(r):.0f} GPa")
print("zeros of K, r in A, searched from 2.1 down to 1.4:")
print("  no electronic part, repulsion refitted:", show(no_electrons))
print("  electronic part frozen at 2 A:", show(frozen_electrons))
print("  dipolar part frozen at 2 A:", show(frozen_dipoles))
print("  charge flow added, repulsion refitted:", show(with_flow))
print("  pressures of the last line (GPa):",
      show([pressure(r) for r in with_flow]))

for r in (2.0, 1.6):
    well = minimize_scalar(lambda s: total_energy(r, s * AXIS),
                           bounds=(0.01, 0.4), method="bounded",
                           options={"xatol": 1e-7})
    u0, depth = well.x, -well.fun
    assert depth > 0 and 0.02 < u0 < 0.39
    h = 0.003
    stiff = (total_energy(r, (u0 + h) * AXIS)
             + total_energy(r, (u0 - h) * AXIS) - 2 * well.fun) / h**2
    assert stiff > 0
    omega = np.sqrt(stiff * const.e * 1e20
                    / (REDUCED_MASS * const.atomic_mass))
    zero_point = const.hbar * omega / 2 / const.e
    polar = (CHARGE_B + flow_at(r)) * u0 / (2 * r)**3
    polar *= const.e * 1e20 * 100  # e/angstrom^2 to microcoulomb/cm^2
    print(f"lowest point along a cube axis at r={r} A: shift {u0:.3f} A, "
          f"depth {1000*depth:.2f} meV per cell")
    print(f"  polarization {polar:.1f} uC/cm2, "
          f"flow charge {flow_at(r):.3f} e")
    print(f"  harmonic zero-point energy, too high for so shallow a well: {1000*zero_point:.1f} meV")
    print(f"  energy at same shift along [111]: "
          f"{1000*total_energy(r, u0*DIAGONAL):.2f} meV")
    print(f"  hopping-curvature part inside repulsion: "
          f"{hop_curvature_term(r):.2f} eV/A^2")
print(f"thermal energy at 300 K: {1000*const.k*300/const.e:.1f} meV")
print("done: every assertion held")
```

Printed output:

```
inputs: D 12.0 eV, t(2 A) 3.0 eV, power 3.5
inputs: repulsion 1.28 eV per bond, range 0.28 A
inputs: B charge 4.0 e, bulk modulus 160.0 GPa
inputs: zero-pressure edge 4.0 A, mass 24.0 u
dipolar K at r=2 A: formula -15.079, Ewald -15.081 eV/A^2
electronic K at r=1.6 A: formula -61.143, state mixing -61.143 eV/A^2
r(A)  P(GPa)  t(eV)  K_rep  K_dip  K_el  K (eV/A^2)
2.00     0.0  3.000   23.51  -15.08   -8.92   -0.49
1.90    33.5  3.590   32.91  -17.59  -14.00    1.33
1.80    95.3  4.338   45.95  -20.68  -22.41    2.86
1.70   207.8  5.299   63.93  -24.55  -36.62    2.76
1.60   412.0  6.551   88.56  -29.45  -61.14   -2.03
K turns positive: r 1.972 A, edge 3.945 A, V/V0 0.959, P 7 GPa
K turns negative again: r 1.627 A, edge 3.254 A, V/V0 0.538, P 345 GPa
zeros of K, r in A, searched from 2.1 down to 1.4:
  no electronic part, repulsion refitted: 1.982
  electronic part frozen at 2 A: 1.991
  dipolar part frozen at 2 A: 1.988, 1.487
  charge flow added, repulsion refitted: 1.962, 1.767
  pressures of the last line (GPa): 10.377, 125.631
lowest point along a cube axis at r=2.0 A: shift 0.133 A, depth 2.18 meV per cell
  polarization 14.4 uC/cm2, flow charge 0.347 e
  harmonic zero-point energy, too high for so shallow a well: 6.6 meV
  energy at same shift along [111]: -3.21 meV
  hopping-curvature part inside repulsion: -10.85 eV/A^2
lowest point along a cube axis at r=1.6 A: shift 0.082 A, depth 3.39 meV per cell
  polarization 21.4 uC/cm2, flow charge 1.347 e
  harmonic zero-point energy, too high for so shallow a well: 13.3 meV
  energy at same shift along [111]: -6.78 meV
  hopping-curvature part inside repulsion: -64.67 eV/A^2
thermal energy at 300 K: 25.9 meV
done: every assertion held
```
